# Metal-trapping capacity of small cavities in silicon, with curvature correction: a numerical check

```python
# Result under test: spherical cavities of radius r and total volume per wafer
# area t have wall area 3*t/r per wafer area, hence metal capacity 3*t*s/r.
# s: wall sites per area; n: silicon atoms per volume; b: Si-Si bond length.
# Wall occupancy theta obeys theta/(1-theta) = c/c_half, where c is dissolved
# metal per volume and c_half = n*exp(-binding energy/kT).
# Lengths are in nm unless a name ends in _cm; energies are in eV.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.spatial import ConvexHull
from scipy.special import gammaln

PER_NM2_TO_CM2 = 1e14
PER_NM3_TO_CM3 = 1e21

# Chosen model inputs
radius = 10.0
layer = 20.0
site_density = 7e14
band_width = 200.0
relative_spread = 0.30
temperature_c = 700.0
wall_binding = 2.2
silicide_energy = 1.5
wafer_cm = 0.07
copper_dose = 1e13
diffusivity = 4e-5

# Main estimate
cavity_volume = 4 * np.pi * radius**3 / 3
cavity_number = layer / cavity_volume
area_ratio = 3 * layer / radius
capacity = area_ratio * site_density
sites_per_cavity = 4 * np.pi * radius**2 * site_density / PER_NM2_TO_CM2
slit_capacity = 2 * site_density
break_even_radius = 1.5 * layer


def sphere_by_quadrature(r):
    """Volume from discs and area from a finite-difference arc length."""
    volume = quad(lambda z: np.pi * (r*r - z*z), -r, r)[0]
    angle = np.linspace(0, np.pi, 20001)
    rho, height = r * np.sin(angle), r * np.cos(angle)
    arc = np.hypot(np.diff(rho), np.diff(height))
    area = np.sum(np.pi * (rho[1:] + rho[:-1]) * arc)
    return volume, area


for trial_radius in (4.0, radius, 25.0):
    volume, area = sphere_by_quadrature(trial_radius)
    assert abs(layer / volume * area / (3*layer/trial_radius) - 1) < 1e-6

# A slit and cavities have equal wall area at the break-even radius.
volume, area = sphere_by_quadrature(break_even_radius)
assert abs(layer * area / volume - 2) < 1e-6

# Two equal spheres merge into one at constant volume.
v_one, a_one = sphere_by_quadrature(radius)
merged_radius = brentq(
    lambda r: sphere_by_quadrature(r)[0] - 2*v_one, radius, 2*radius)
merge_factor = 2**(-1/3)
assert abs(sphere_by_quadrature(merged_radius)[1]/(2*a_one)
           - merge_factor) < 1e-6

# Silicon lattice: planar and direction-averaged wall densities
lattice = const.physical_constants["lattice parameter of silicon"][0] * 1e9
atom_density = 8 / lattice**3
bond = np.sqrt(3) * lattice / 4
bond_vectors = lattice / 4 * np.array(
    [[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
sites_100 = 2 / lattice**2 * PER_NM2_TO_CM2
sites_111 = 4 / (np.sqrt(3) * lattice**2) * PER_NM2_TO_CM2


def planar_wall_density(normal):
    normal = np.array(normal) / np.linalg.norm(normal)
    projection = bond_vectors @ normal
    return (atom_density/2 * (projection.max() + (-projection).max())
            * PER_NM2_TO_CM2)


assert abs(planar_wall_density([1, 0, 0]) / sites_100 - 1) < 1e-10
assert abs(planar_wall_density([1, 1, 1]) / sites_111 - 1) < 1e-10

tetra_edge = np.sqrt(8/3)
mean_support = 6*tetra_edge*(np.pi - np.arccos(1/3)) / (8*np.pi)
wall_predicted = atom_density * bond * mean_support * PER_NM2_TO_CM2
bonds_predicted = atom_density * bond * PER_NM2_TO_CM2

# Explicitly remove atoms inside a sphere and inspect the remaining neighbours.
index = np.arange(-42, 43)
grid = np.array(np.meshgrid(index, index, index, indexing="ij"))
grid = grid.reshape(3, -1).T
fcc = grid[np.sum(grid, axis=1) % 2 == 0] * lattice / 2


def count_cavity(centre):
    removed = wall = broken = 0
    for origin, sign in ((np.zeros(3), 1), (bond_vectors[0], -1)):
        atoms = fcc + origin - centre
        distance2 = np.sum(atoms**2, axis=1)
        inside = distance2 < radius**2
        removed += np.count_nonzero(inside)
        near = atoms[(~inside) & (distance2 < (radius + 1.01*bond)**2)]
        missing = np.zeros(len(near), dtype=int)
        for vector in bond_vectors:
            missing += np.sum((near + sign*vector)**2, axis=1) < radius**2
        wall += np.count_nonzero(missing)
        broken += missing.sum()
    return removed, wall, broken


centres = np.array([[0.03, 0.07, 0.11], [0.13, 0.02, 0.19],
                    [0.08, 0.17, 0.05]])
removed, wall_atoms, broken_bonds = np.mean(
    [count_cavity(centre) for centre in centres], axis=0)
sphere_area = 4 * np.pi * radius**2
wall_counted = wall_atoms / sphere_area * PER_NM2_TO_CM2
bonds_counted = broken_bonds / sphere_area * PER_NM2_TO_CM2
# Finite curvature and lattice granularity are of order bond/radius.
assert abs(removed / (atom_density*cavity_volume) - 1) < 0.01
assert abs(wall_counted / wall_predicted - 1) < 0.03
assert abs(bonds_counted / bonds_predicted - 1) < 0.03
removed_dose = atom_density * layer * PER_NM2_TO_CM2
atomistic_capacity = removed_dose * wall_atoms / removed
assert abs(atomistic_capacity/(area_ratio*wall_predicted) - 1) < 0.03

# Size spread, with lognormal moments checked by integration
effective_radius = radius * (1 + relative_spread**2)**2
spread_factor = radius / effective_radius
log_sigma = np.sqrt(np.log(1 + relative_spread**2))
log_mean = np.log(radius) - log_sigma**2/2


def radius_moment(power):
    def integrand(z):
        r = np.exp(log_mean + log_sigma*z)
        return r**power * np.exp(-z*z/2) / np.sqrt(2*np.pi)
    return quad(integrand, -12, 12)[0]


assert abs(radius_moment(1)/radius - 1) < 1e-8
assert abs(radius_moment(3)/radius_moment(2)/effective_radius - 1) < 1e-8

# Faceted cavity: permutations of (0, +-1, +-2)
vertices = np.array([p for p in np.ndindex(5, 5, 5)]) - 2
vertices = vertices[[sorted(abs(p)) == [0, 1, 2] for p in vertices]]
hull = ConvexHull(vertices)
facet_factor = hull.area / (36*np.pi*hull.volume**2)**(1/3)
edge = np.sqrt(2)
area_111 = 12*np.sqrt(3)*edge**2
area_100 = 6*edge**2
assert abs((area_111 + area_100)/hull.area - 1) < 1e-10
fraction_111 = area_111 / hull.area
facet_sites = fraction_111*sites_111 + (1-fraction_111)*sites_100
faceted_capacity = area_ratio * facet_factor * facet_sites
inset_factor = (1 - bond/radius)**2
low_capacity = capacity * spread_factor * merge_factor * inset_factor
assert low_capacity < capacity < faceted_capacity

# Cavity spacing in the band
void_fraction = layer / band_width
spacing = (band_width/cavity_number)**(1/3)
assert spacing > 2*radius

# Canonical enumeration tests the occupancy law away from full or empty walls.
traps, solution_sites, metal_atoms, boltzmann = 2000, 2_000_000, 1500, 1000.0
trapped = np.arange(metal_atoms + 1)


def log_choose(total, chosen):
    return gammaln(total+1) - gammaln(chosen+1) - gammaln(total-chosen+1)


log_weight = (log_choose(traps, trapped)
              + log_choose(solution_sites, metal_atoms-trapped)
              + trapped*np.log(boltzmann))
weight = np.exp(log_weight - log_weight.max())
mean_trapped = np.sum(trapped*weight) / weight.sum()


def solve_occupancy(trap_total, metal_total, half_total):
    """half_total is the dissolved amount at half occupancy."""
    upper = min(metal_total/trap_total, 1 - 1e-12)
    return brentq(lambda q: q*trap_total + half_total*q/(1-q)
                  - metal_total, 0, upper, xtol=1e-15)


test_theta = solve_occupancy(traps, metal_atoms, solution_sites/boltzmann)
assert abs(test_theta*traps/mean_trapped - 1) < 0.005

# Equilibrium copper distribution at the annealing temperature. The half-filling
# and silicide-limit concentrations both take n as prefactor, which is a model
# choice: the measured copper solubility at 700 C is about twelve times the
# silicide limit found this way.
temperature = const.convert_temperature(temperature_c, "Celsius", "Kelvin")
thermal_energy = const.k * temperature / const.e
silicon_density = atom_density * PER_NM3_TO_CM3
half_concentration = silicon_density*np.exp(-wall_binding/thermal_energy)
silicide_limit = silicon_density*np.exp(-silicide_energy/thermal_energy)
theta = solve_occupancy(capacity, copper_dose, half_concentration*wafer_cm)
dissolved = half_concentration * theta/(1-theta)
dissolved_dose = dissolved*wafer_cm
initial_concentration = copper_dose/wafer_cm
assert initial_concentration < silicide_limit
energy_gap = wall_binding - silicide_energy
theta_silicide = 1/(1 + np.exp(-energy_gap/thermal_energy))
theta_from_concentration = silicide_limit/(silicide_limit+half_concentration)
assert abs(theta_silicide-theta_from_concentration) < 1e-12
theta_prefactor = 1/(1 + 10*np.exp(-energy_gap/thermal_energy))
assert theta_prefactor > 0.9
diffusion_time = wafer_cm**2 / diffusivity


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Cavity radius", radius, "nm")
show("Equivalent void layer", layer, "nm")
show("Assumed wall-site density", site_density, "cm^-2")
show("Volume of one cavity", cavity_volume, "nm^3")
show("Cavities per wafer area", cavity_number*PER_NM2_TO_CM2, "cm^-2")
show("Wall area / wafer area", area_ratio, "")
show("Sites per cavity", sites_per_cavity, "")
show("CAPACITY", capacity, "atoms/cm^2")
show("Flat-slit capacity, two faces", slit_capacity, "atoms/cm^2")
show("Radius where slit and cavities tie", break_even_radius, "nm")
show("Silicon lattice parameter", lattice, "nm")
show("Silicon bond length", bond, "nm")
show("Silicon atom density", silicon_density, "cm^-3")
show("Wall atoms on (100)", sites_100, "cm^-2")
show("Wall atoms on (111)", sites_111, "cm^-2")
show("Mean tetrahedron support / bond length", mean_support, "")
show("Sphere wall atoms, predicted", wall_predicted, "cm^-2")
show("Sphere wall atoms, counted", wall_counted, "cm^-2")
show("Sphere broken bonds, predicted", bonds_predicted, "cm^-2")
show("Sphere broken bonds, counted", bonds_counted, "cm^-2")
show("Atoms removed per cavity, counted", removed, "", 6)
show("Wall atoms per cavity, counted", wall_atoms, "")
show("Silicon atoms missing per wafer area", removed_dose, "cm^-2")
show("Capacity from atom count", atomistic_capacity, "atoms/cm^2")
show("Relative radius spread", relative_spread, "")
show("Effective radius with spread", effective_radius, "nm")
show("Capacity factor, size spread", spread_factor, "")
show("Capacity factor, pair merging", merge_factor, "")
show("Capacity factor, one-bond inset", inset_factor, "")
show("Low combined capacity", low_capacity, "atoms/cm^2")
show("Area factor, faceting", facet_factor, "")
show("Fraction of facet area on (111)", fraction_111, "")
show("Mean facet site density", facet_sites, "cm^-2")
show("Faceted capacity", faceted_capacity, "atoms/cm^2")
show("Cavity-band width", band_width, "nm")
show("Void fraction in band", void_fraction, "")
show("Centre spacing on a cubic grid", spacing, "nm")
show("Annealing temperature", temperature_c, "C")
show("Thermal energy", thermal_energy, "eV")
show("Rough copper wall binding", wall_binding, "eV")
show("Rough copper silicide energy", silicide_energy, "eV")
show("Half-filling concentration", half_concentration, "cm^-3")
show("Model silicide-limit concentration", silicide_limit, "cm^-3")
show("Wafer thickness", wafer_cm*10, "mm")
show("Total copper dose", copper_dose, "cm^-2")
show("Copper concentration before trapping", initial_concentration, "cm^-3")
show("Wall occupancy at this dose", theta, "")
show("Dissolved copper after trapping", dissolved, "cm^-3")
show("Dissolved copper per wafer area", dissolved_dose, "cm^-2")
show("Dissolved fraction of copper", dissolved_dose/copper_dose, "")
show("Wall occupancy at silicide limit", theta_silicide, "", 6)
show("Same, tenfold worse prefactor", theta_prefactor, "", 6)
show("Canonical test, mean trapped", mean_trapped, "atoms", 6)
show("Occupancy-law test, trapped", test_theta*traps, "atoms", 6)
show("Rough copper diffusivity", diffusivity, "cm^2/s")
show("Diffusion time scale W^2/D", diffusion_time, "s")
print("no test failed")
```

Printed output:

```
Cavity radius: 10 nm
Equivalent void layer: 20 nm
Assumed wall-site density: 7e+14 cm^-2
Volume of one cavity: 4189 nm^3
Cavities per wafer area: 4.775e+11 cm^-2
Wall area / wafer area: 6
Sites per cavity: 8796
CAPACITY: 4.2e+15 atoms/cm^2
Flat-slit capacity, two faces: 1.4e+15 atoms/cm^2
Radius where slit and cavities tie: 30 nm
Silicon lattice parameter: 0.5431 nm
Silicon bond length: 0.2352 nm
Silicon atom density: 4.994e+22 cm^-3
Wall atoms on (100): 6.781e+14 cm^-2
Wall atoms on (111): 7.83e+14 cm^-2
Mean tetrahedron support / bond length: 0.7449
Sphere wall atoms, predicted: 8.748e+14 cm^-2
Sphere wall atoms, counted: 8.847e+14 cm^-2
Sphere broken bonds, predicted: 1.174e+15 cm^-2
Sphere broken bonds, counted: 1.173e+15 cm^-2
Atoms removed per cavity, counted: 209189
Wall atoms per cavity, counted: 1.112e+04
Silicon atoms missing per wafer area: 9.988e+16 cm^-2
Capacity from atom count: 5.308e+15 atoms/cm^2
Relative radius spread: 0.3
Effective radius with spread: 11.88 nm
Capacity factor, size spread: 0.8417
Capacity factor, pair merging: 0.7937
Capacity factor, one-bond inset: 0.9535
Low combined capacity: 2.675e+15 atoms/cm^2
Area factor, faceting: 1.099
Fraction of facet area on (111): 0.776
Mean facet site density: 7.595e+14 cm^-2
Faceted capacity: 5.008e+15 atoms/cm^2
Cavity-band width: 200 nm
Void fraction in band: 0.1
Centre spacing on a cubic grid: 34.73 nm
Annealing temperature: 700 C
Thermal energy: 0.08386 eV
Rough copper wall binding: 2.2 eV
Rough copper silicide energy: 1.5 eV
Half-filling concentration: 2.018e+11 cm^-3
Model silicide-limit concentration: 8.515e+14 cm^-3
Wafer thickness: 0.7 mm
Total copper dose: 1e+13 cm^-2
Copper concentration before trapping: 1.429e+14 cm^-3
Wall occupancy at this dose: 0.002381
Dissolved copper after trapping: 4.817e+08 cm^-3
Dissolved copper per wafer area: 3.372e+07 cm^-2
Dissolved fraction of copper: 3.372e-06
Wall occupancy at silicide limit: 0.999763
Same, tenfold worse prefactor: 0.997635
Canonical test, mean trapped: 614.194 atoms
Occupancy-law test, trapped: 613.999 atoms
Rough copper diffusivity: 4e-05 cm^2/s
Diffusion time scale W^2/D: 122.5 s
no test failed
```
